# Why a Cauchy Index with an Urbach Tail Can Violate Causality: a numerical check

```python
"""
Result under test: a Cauchy index n = A + B/lambda^2 joined to an Urbach tail
k = k_edge*exp((E - E_HIGH)/E_U) need not be Kramers-Kronig consistent.
Convention exp(-i w t), N = n + i k, eps = N^2, E = photon energy in eV.
For a passive causal medium, the remainder
    D(E) = n(E) - 1 - (2/pi) P int_window E' k(E') / (E'^2 - E^2) dE'
must increase with E inside the window, whatever is absorbed outside it.
A drop delta of D forces an index misfit of at least delta/2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog
from scipy.special import expi

HC = const.h * const.c / const.e * 1e6      # eV * micrometre
A, B = 1.80, 0.005                          # B in micrometre^2
E_LOW, E_HIGH, E_U = 1.5, 4.0, 0.30         # eV
K_STRONG, K_WEAK = 0.30, 0.01               # extinction at E_HIGH
b = B / HC**2                               # eV^-2


def n_cauchy(E):
    return A + b * E**2


def k_urbach(E, k_edge=K_STRONG):
    return k_edge * np.exp((E - E_HIGH) / E_U)


def window_quad(E, k_func, low=E_LOW, high=E_HIGH):
    """Principal-value dispersion of the absorption between low and high."""
    value = quad(lambda s: s * k_func(s) / (s + E), low, high,
                 weight='cauchy', wvar=E, limit=400)[0]
    return 2 / np.pi * value


def window_closed(E, k_edge=K_STRONG, high=E_HIGH):
    """The same dispersion for the Urbach tail, by exponential integrals."""
    resonant = np.exp((E - E_HIGH) / E_U) * (
        expi((high - E) / E_U) - expi((E_LOW - E) / E_U))
    mirror = np.exp(-(E + E_HIGH) / E_U) * (
        expi((high + E) / E_U) - expi((E_LOW + E) / E_U))
    return k_edge / np.pi * (resonant + mirror)


def index_control(E):
    """Causal passive control: one oscillator inside the window, one above."""
    eps = (1 + 2.0 / (9.0 - E**2 - 0.4j * E)
           + 100.0 / (64.0 - E**2 - 1.0j * E))
    return np.sqrt(eps)


def k_control(E):
    return index_control(E).imag


def outside_integral(func):
    pieces = [(0, E_LOW), (E_HIGH, 7), (7, 15), (15, 60), (60, np.inf)]
    return sum(quad(func, lo, hi, limit=300)[0] for lo, hi in pieces)


# --- control: Kramers-Kronig relation and rising remainder ---------------
E_ctrl = np.linspace(1.6, 3.9, 24)
n_ctrl = index_control(E_ctrl).real
D_ctrl = n_ctrl - 1 - np.array([window_quad(E, k_control) for E in E_ctrl])
out_ctrl = np.array([2 / np.pi * outside_integral(
    lambda s: s * k_control(s) / (s**2 - E**2)) for E in E_ctrl])
kk_error = np.max(np.abs(D_ctrl - out_ctrl))
assert kk_error < 1e-5
assert np.min(np.diff(n_ctrl)) < -0.01      # anomalous dispersion is present
assert np.min(np.diff(D_ctrl)) > 0          # yet the remainder rises
slope_formula = 2 / np.pi * outside_integral(
    lambda s: s * k_control(s) / (s**2 - 9.0)**2)
h = 0.05
Ep, Em = np.sqrt(9.0 + h), np.sqrt(9.0 - h)
slope_numeric = ((index_control(Ep).real - window_quad(Ep, k_control))
                 - (index_control(Em).real - window_quad(Em, k_control))) / (2*h)
assert abs(slope_numeric / slope_formula - 1) < 1e-3

# --- Cauchy form as the expansion for absorption above the window --------
def moment(p):
    return 2 / np.pi * quad(lambda s: s**(-p), 8, 12)[0]


E_test = 2.0
n_box = 2 / np.pi * quad(lambda s: s / (s**2 - E_test**2), 8, 12)[0]
series = moment(1) + moment(3) * E_test**2 + moment(5) * E_test**4
remainder_bound = moment(7) * E_test**6 / (1 - E_test**2 / 64)
assert 0 < n_box - series < remainder_bound

# --- literal continuation of the model to all energies -------------------
def eps_model(E):
    return (n_cauchy(E) + 1j * k_urbach(E))**2


defect_model = abs(eps_model(-3.0) - np.conj(eps_model(3.0)))
defect_ctrl = abs(index_control(-3.0)**2 - np.conj(index_control(3.0)**2))
assert defect_model > 1e-2 and defect_ctrl < 1e-12
y = 20.0
N_imag_model = n_cauchy(1j * y) + 1j * k_urbach(1j * y)
N_imag_ctrl = index_control(1j * y)
imag_integrand = lambda s: s * k_control(s) / (s**2 + y**2)
N_imag_kk = 1 + 2 / np.pi * (outside_integral(imag_integrand)
                             + quad(imag_integrand, E_LOW, E_HIGH)[0])
assert abs(N_imag_ctrl - N_imag_kk) < 1e-6 and N_imag_ctrl.real > 1
assert N_imag_model.real < 1

cutoffs = [4.0, 6.0, 8.0]
cut_values = [window_quad(2.5, k_urbach, high=U) for U in cutoffs]
for U, value in zip(cutoffs, cut_values):
    assert abs(value / window_closed(2.5, high=U) - 1) < 1e-6
growth_law = 2/np.pi * K_STRONG * E_U * np.exp((30 - E_HIGH) / E_U) / 30
growth_ratio = window_closed(2.5, high=30.0) / growth_law
assert abs(growth_ratio - 1) < 0.03         # corrections of order E_U/U, E^2/U^2

# --- window test of the Cauchy-Urbach model ------------------------------
grid = np.linspace(1.6, 3.9, 93)
nw_quad = np.array([window_quad(E, k_urbach) for E in grid])
assert np.max(np.abs(nw_quad - window_closed(grid))) < 1e-7
D_strong = n_cauchy(grid) - 1 - nw_quad
D_weak = n_cauchy(grid) - 1 - nw_quad * K_WEAK / K_STRONG


def largest_drop(D):
    drops = np.maximum.accumulate(D) - D
    j = int(np.argmax(drops))
    i = int(np.argmax(D[:j + 1]))
    return drops[j], i, j


delta, i_top, i_bottom = largest_drop(D_strong)
assert delta > 0.01
assert np.min(np.diff(D_weak)) > 0

fine = np.linspace(1.6, 3.9, 4001)
unit_slope = np.gradient(window_closed(fine, 1.0), fine**2)
k_crit = b / np.max(unit_slope)
E_crit = fine[np.argmax(unit_slope)]
for factor, should_fall in ((0.9, False), (1.1, True)):
    D_try = n_cauchy(grid) - 1 - nw_quad * factor * k_crit / K_STRONG
    assert (np.min(np.diff(D_try)) < 0) == should_fall

# --- independent road: best absorption lines outside the window ----------
lines = np.concatenate([E_LOW - np.geomspace(0.01, 1.45, 30),
                        E_HIGH + np.geomspace(0.01, 300, 80)])
response = lines[None, :]**2 / (lines[None, :]**2 - grid[:, None]**2)


def best_passive_misfit(D):
    """Smallest maximum index misfit for non-negative weights on these lines."""
    ones = np.ones((len(grid), 1))
    matrix = np.vstack([np.hstack([response, -ones]),
                        np.hstack([-response, -ones])])
    cost = np.zeros(len(lines) + 1)
    cost[-1] = 1
    answer = linprog(cost, A_ub=matrix, b_ub=np.concatenate([D, -D]),
                     bounds=(0, None), method='highs')
    assert answer.status == 0
    return np.max(np.abs(response @ answer.x[:-1] - D))


misfit_strong = best_passive_misfit(D_strong)
misfit_weak = best_passive_misfit(D_weak)
signed = np.linalg.lstsq(response, D_strong, rcond=1e-12)[0]
misfit_signed = np.max(np.abs(response @ signed - D_strong))
assert misfit_strong >= delta / 2 - 1e-6
assert misfit_weak < 1e-3
assert misfit_signed < 0.1 * delta / 2 and np.min(signed) < 0

# --- printed numbers ------------------------------------------------------
print(f"Cauchy A = {A:.2f}, B = {B:.3f} um^2")
print(f"hc = {HC:.6f} eV um; b = B/(hc)^2 = {b:.6f} eV^-2")
print(f"window = {E_LOW:.1f} to {E_HIGH:.1f} eV, E_U = {E_U:.2f} eV")
print(f"k at upper edge: strong {K_STRONG:.2f}, weak {K_WEAK:.2f}")
print("Strong tail, E in eV; n, k, n_w, D dimensionless:")
D_points = []
for E in (2.5, 3.5):
    nw = window_quad(E, k_urbach)
    D_points.append(n_cauchy(E) - 1 - nw)
    print(f" E={E:.1f} n={n_cauchy(E):.5f} k={k_urbach(E):.5f} "
          f"n_w={nw:.5f} D={D_points[-1]:.5f}")
print(f"D(3.5 eV) - D(2.5 eV) = {D_points[1] - D_points[0]:.5f}")
print(f"Cauchy rise 2.5 to 3.5 eV = {n_cauchy(3.5) - n_cauchy(2.5):.5f}")
print(f"largest drop delta = {delta:.5f}")
print(f" from E = {grid[i_top]:.3f} eV to E = {grid[i_bottom]:.3f} eV")
print(f"lower bound on index misfit delta/2 = {delta / 2:.5f}")
print(f"best passive misfit on the line grid, strong tail = {misfit_strong:.5f}")
print(f"best passive misfit on the line grid, weak tail = {misfit_weak:.2e}")
print(f"misfit with gain allowed, strong tail = {misfit_signed:.2e}")
print(f"threshold edge extinction k_c = {k_crit:.4f}")
print(f" at k_c the slope of D reaches zero at E = {E_crit:.3f} eV")
print("KK integral of tail at E = 2.5 eV versus upper limit U:")
for U, value in zip(cutoffs, cut_values):
    print(f" U = {U:.1f} eV: {value:.5g}")
print(f"integral / growth law at U = 30 eV = {growth_ratio:.4f}")
print(f"|eps(-E)-eps*(E)| at 3 eV, model = {defect_model:.5f}")
print(f"|eps(-E)-eps*(E)| at 3 eV, control = {defect_ctrl:.1e}")
print(f"Re N at E = 20i eV, continued model = {N_imag_model.real:.4f}")
print(f"Im N at E = 20i eV, continued model = {N_imag_model.imag:.2e}")
print(f"N at E = 20i eV, control = {N_imag_ctrl.real:.4f}")
print(f"control: largest KK error = {kk_error:.1e}")
print(f"control: steepest n step per 0.1 eV = {np.min(np.diff(n_ctrl)):.4f}")
print(f"control: smallest D step per 0.1 eV = {np.min(np.diff(D_ctrl)):.5f}")
print("finished without a failed check")
```

Output:

```
Cauchy A = 1.80, B = 0.005 um^2
hc = 1.239842 eV um; b = B/(hc)^2 = 0.003253 eV^-2
window = 1.5 to 4.0 eV, E_U = 0.30 eV
k at upper edge: strong 0.30, weak 0.01
Strong tail, E in eV; n, k, n_w, D dimensionless:
 E=2.5 n=1.82033 k=0.00202 n_w=0.03049 D=0.78984
 E=3.5 n=1.83984 k=0.05666 n_w=0.07278 D=0.76706
D(3.5 eV) - D(2.5 eV) = -0.02278
Cauchy rise 2.5 to 3.5 eV = 0.01952
largest drop delta = 0.02383
 from E = 2.225 eV to E = 3.550 eV
lower bound on index misfit delta/2 = 0.01191
best passive misfit on the line grid, strong tail = 0.01907
best passive misfit on the line grid, weak tail = 1.77e-04
misfit with gain allowed, strong tail = 7.76e-10
threshold edge extinction k_c = 0.1114
 at k_c the slope of D reaches zero at E = 3.262 eV
KK integral of tail at E = 2.5 eV versus upper limit U:
 U = 4.0 eV: 0.030493
 U = 6.0 eV: 9.8678
 U = 8.0 eV: 5150.5
integral / growth law at U = 30 eV = 1.0174
|eps(-E)-eps*(E)| at 3 eV, model = 0.03915
|eps(-E)-eps*(E)| at 3 eV, control = 0.0e+00
Re N at E = 20i eV, continued model = 0.4989
Im N at E = 20i eV, continued model = -3.74e-07
N at E = 20i eV, control = 1.1006
control: largest KK error = 1.7e-13
control: steepest n step per 0.1 eV = -0.2024
control: smallest D step per 0.1 eV = 0.00441
finished without a failed check
```
